# The Zerbst Plot: Generation Lifetime from Slope, Generation Velocity from Intercept: test program

```python
# RESULT UNDER TEST (Zerbst plot of a p-type MOS capacitor at constant gate voltage):
#   -d/dt (Cox/C)^2 = 2 ni Cox/(N tau CF) * (CF/C - 1) + 2 ni Cox S/(eps N)
# C: high-frequency capacitance per area, Cox: dielectric capacitance, CF: final C,
# N: acceptor density, ni: intrinsic density, eps: silicon permittivity,
# tau: generation lifetime, S: width-independent generation velocity.
# Lengths are in cm, areas in cm^2, charge in C, potentials in V unless noted.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, simpson, cumulative_trapezoid, quad
from scipy.optimize import brentq
from scipy.special import ai_zeros

q = sc.e
T = 300.0
vt = sc.k * T / q
eps0 = sc.epsilon_0 / 100
eps = 11.7 * eps0
N, ni = 2e15, 1e10
tau, S = 20e-6, 1.0
Vg = 3.0
t_hk, k_hk, t_il, k_il = 30.0, 20.0, 1.0, 3.9      # thicknesses in nm
eot = t_il + t_hk * k_il / k_hk
Cox = k_il * eps0 / (eot * 1e-7)
phiB = vt * np.log(N / ni)
WF = np.sqrt(4 * eps * phiB / (q * N))


def series_cap(width):
    return 1 / (1 / Cox + width / eps)


def width_from_charge(Qn):
    a = eps / Cox
    return -a + np.sqrt(a * a + 2 * eps * (Vg - Qn / Cox) / (q * N))


def extract(C, ordinate, Cfinal, mask):
    slope, cut = np.polyfit(Cfinal / C[mask] - 1, ordinate[mask], 1)
    return (2 * ni * Cox / (N * slope * Cfinal), cut * eps * N / (2 * ni * Cox),
            slope, cut)


# --- charge relation: voltage balance solved by root finding, then differenced
def width_root(Qn):
    return brentq(lambda w: (Qn + q * N * w) / Cox + q * N * w * w / (2 * eps) - Vg,
                  0, 1e-3, xtol=1e-16, rtol=1e-13)


for fraction in (0.1, 0.4, 0.7):
    Q0, dQ = fraction * Cox * Vg, 1e-4 * Cox * Vg
    change = ((Cox / series_cap(width_root(Q0 + dQ))) ** 2
              - (Cox / series_cap(width_root(Q0 - dQ))) ** 2)
    assert abs(-q * N * eps / (2 * Cox) * change / (2 * dQ) - 1) < 1e-5

# --- simple model: integrate charge, then analyse only the resulting C(t)
W0 = width_from_charge(0.0)
CF = series_cap(WF)


def charge_rate(t, y):
    w = width_from_charge(y[0] * Cox * Vg)
    return [q * ni * ((w - WF) / tau + S) / (Cox * Vg)]


def near_end(t, y):
    return width_from_charge(y[0] * Cox * Vg) - 1.02 * WF


near_end.terminal = True
sol = solve_ivp(charge_rate, (0, 1e5), [0.0], events=near_end, rtol=1e-10,
                atol=1e-12, dense_output=True, max_step=20)
t_end = sol.t_events[0][0]
time = np.linspace(0, t_end, 2001)
C = series_cap(width_from_charge(sol.sol(time)[0] * Cox * Vg))
ordinate = -np.gradient((Cox / C) ** 2, time)
inside = np.zeros(time.size, bool)
inside[3:-3] = True
tau_fit, S_fit, slope, cut = extract(C, ordinate, CF, inside)
assert abs(tau_fit / tau - 1) < 1e-3 and abs(S_fit / S - 1) < 1e-3

We = 1.02 * WF
t_formula = N * tau / ni * (Cox / eps * (W0 - We) + (1 + (WF - S * tau) * Cox / eps)
                            * np.log((W0 - WF + S * tau) / (We - WF + S * tau)))
assert abs(t_formula / t_end - 1) < 1e-5

CF_bad = 1.01 * CF
tau_bad, S_bad, _, _ = extract(C, ordinate, CF_bad, inside)
assert abs(tau_bad / tau - 1) < 1e-3
assert abs(S_bad - S - eps * (1 / CF_bad - 1 / CF) / tau) < 2e-3


# --- fuller model: Boltzmann carriers, split quasi-Fermi levels, full SRH integral
def field(phi, split):
    u = phi / vt
    majority = vt * (np.expm1(-u) + u)
    minority = (ni / N) ** 2 * vt * (np.exp((phi - split) / vt) - np.exp(-split / vt))
    return np.sqrt(2 * q * N / eps * (majority + minority))


def surface_potential(split):
    return brentq(lambda p: p + eps * field(p, split) / Cox - Vg, 0.01, Vg, xtol=1e-13)


def integrals(phi_s, split, n_phi):
    phi = np.linspace(1e-3 * vt, phi_s, n_phi)
    F = field(phi, split)
    n = ni ** 2 / N * np.exp((phi - split) / vt)
    p = N * np.exp(-phi / vt)
    U = -ni ** 2 * np.expm1(-split / vt) / (tau / 2 * (n + p + 2 * ni))
    return (q * simpson(n / F, x=phi), q * simpson((N - p) / F, x=phi),
            simpson(U / F, x=phi))


def full_cap(phi_s, split, n_phi):
    h = 2e-4
    a, b = integrals(phi_s + h, split, n_phi), integrals(phi_s - h, split, n_phi)
    c, d = integrals(phi_s, split + h, n_phi), integrals(phi_s, split - h, n_phi)
    # derivative of majority charge with the minority charge held fixed
    Cs = ((a[1] - b[1]) - (c[1] - d[1]) * (a[0] - b[0]) / (c[0] - d[0])) / (2 * h)
    return 1 / (1 / Cox + 1 / Cs)


phi_deep = surface_potential(5.0)


def full_states(n_split, n_phi):
    splits = np.linspace(phi_deep - 2 * phiB, 0.05, n_split)
    rows = []
    for v in splits:
        ps = surface_potential(v)
        Qn, Qb, gen = integrals(ps, v, n_phi)
        assert abs((Qn + Qb) / (eps * field(ps, v)) - 1) < 3e-4
        rows.append((v, Qn, gen, full_cap(ps, v, n_phi)))
    return np.array(rows).T, full_cap(surface_potential(0.0), 0.0, n_phi)


def analyse_full(states, S_true):
    (v, Qn, gen, Cf), Cfin = states
    rate = gen - ni * S_true * np.expm1(-v / vt)
    t = cumulative_trapezoid(1 / (q * rate), Qn, initial=0)
    y = -np.gradient((Cox / Cf) ** 2, t)
    x = Cfin / Cf - 1
    mask = (x > 0.25 * x.max()) & (x < 0.75 * x.max())
    tau_a, S_a, _, _ = extract(Cf, y, Cfin, mask)
    w = eps * (1 / Cf - 1 / Cfin)
    tau_w = 1 / np.polyfit(w[mask], rate[mask] / ni, 1)[0]
    return tau_a, S_a, tau_w


states = full_states(161, 8001)
tau_full, S_full, tau_width = analyse_full(states, S)
_, S_false, _ = analyse_full(states, 0.0)
tau_coarse, S_coarse, _ = analyse_full(full_states(81, 4001), S)
WF_full = eps * (1 / states[1] - 1 / Cox)
assert abs(WF_full / WF - 1) < 0.12
assert 0.65 * tau < tau_full < tau_width < tau
assert abs(S_full - S) < 0.25 * WF / tau
assert abs(tau_coarse / tau_full - 1) < 0.02

# sharp generation edges where p = 2 ni and n = 2 ni, against the full integral
worst_edge = 0.0
for v in (0.3, 1.0, 1.8):
    depth = [np.sqrt(2 * eps * (p - vt) / (q * N)) for p in
             (phiB - vt * np.log(2), v + phiB + vt * np.log(2))]
    gen = integrals(surface_potential(v), v, 8001)[2]
    worst_edge = max(worst_edge, abs(ni * (depth[1] - depth[0]) / tau / gen - 1))
assert worst_edge < 0.02

# time until interface generation under the gate has dropped to 1 percent, for steady
# defect occupation from the start; filling of the defects lengthens it to between
# about a millisecond and some tenths of a second
v_scr = phi_deep - vt * np.log(198 * N / ni)
Q_scr, _, gen_scr = integrals(surface_potential(v_scr), v_scr, 8001)
t_screen = Q_scr / (q * gen_scr)
assert t_screen < 1e-3 * t_end

# --- diffusion from the neutral bulk: finite differences against ni D/(N L)
D = 30.0
L = np.sqrt(D * tau)
m = 601
h = 12 / (m - 1)
A = (np.diag(np.full(m, -2 / h ** 2 - 1)) + np.diag(np.full(m - 1, 1 / h ** 2), 1)
     + np.diag(np.full(m - 1, 1 / h ** 2), -1))
rhs = -np.ones(m)
A[0], A[-1] = 0, 0
A[0, 0] = A[-1, -1] = 1
rhs[0], rhs[-1] = 0, 1
dens = np.linalg.solve(A, rhs)
S_diff_num = ni / N * D / L * (-3 * dens[0] + 4 * dens[1] - dens[2]) / (2 * h)
S_diff = ni * D / (N * L)
assert abs(S_diff_num / S_diff - 1) < 1e-3

# --- sizes of neglected effects
diameter, S_side = 0.05, 10.0
side_share = 4 * S_side / diameter * tau
Fmax = q * N * W0 / eps
ionization = quad(lambda x: 7.03e5 * np.exp(-1.231e6 / (Fmax * x + 1e-3)), 0, 1)[0] * W0


def tunnel_gain(F):
    # Hurkx integral for trap-assisted tunnelling, F in V/cm, mass 0.25 m0
    k = 4 / 3 * np.sqrt(2 * 0.25 * sc.m_e) * (sc.k * T) ** 1.5 / (q * sc.hbar * F * 100)
    u = np.linspace(0, 0.56 / vt, 4001)
    return simpson(np.exp(u - k * u ** 1.5), x=u)


def mean_gain(F):
    return np.mean([tunnel_gain(F * s) for s in (np.arange(100) + 0.5) / 100])


gain_start, gain_end = mean_gain(Fmax), mean_gain(q * N * WF / eps)
ps_end = surface_potential(0.0)
Qn_end, Qb_end, _ = integrals(ps_end, 0.0, 8001)
Vox = Vg - ps_end
F_il = Vox / eot                                  # V/nm
F_hk = F_il * k_il / k_hk
F_well = (Qb_end + Qn_end / 2) / eps * 100        # V/m
E0 = (-ai_zeros(1)[0][0] * (sc.hbar ** 2 / (2 * 0.916 * sc.m_e)) ** (1 / 3)
      * (q * F_well) ** (2 / 3)) / q
z_nm = 2 * E0 / (3 * F_well) * 1e9
thickness_share = z_nm * k_il / 11.7 / eot
x_il, x_hk = np.linspace(0, t_il, 2001), np.linspace(0, t_hk, 20001)
b_il = np.maximum(3.1 - E0 - F_il * x_il, 0)
b_hk = np.maximum(1.5 - E0 - F_il * t_il - F_hk * x_hk, 0)
action = (simpson(np.sqrt(2 * 0.5 * sc.m_e * q * b_il), x=x_il)
          + simpson(np.sqrt(2 * 0.15 * sc.m_e * q * b_hk), x=x_hk)) * 1e-9 / sc.hbar
J_tunnel = Qn_end * E0 * q / sc.h * np.exp(-2 * action)
J_start = q * ni * ((W0 - WF) / tau + S)
ns_end = ni ** 2 / N * np.exp(ps_end / vt)
ni_slope = 1.5 / T + 1.21 / (2 * vt * T)

# --- output
print(f"Temperature {T:.0f} K; kT/q {vt*1e3:.3f} mV")
print(f"Doping {N:.1e} cm^-3; intrinsic density {ni:.1e} cm^-3")
print(f"HfO2 {t_hk:.0f} nm (k={k_hk:.0f}), SiO2 {t_il:.0f} nm (k={k_il}); EOT {eot:.2f} nm")
print(f"Gate voltage above flat band {Vg:.1f} V")
print(f"Input lifetime {tau*1e6:.1f} us; input S {S:.2f} cm/s")
print(f"Cox {Cox*1e9:.2f} nF/cm^2; CF {CF*1e9:.3f} nF/cm^2")
print(f"C at t=0 {C[0]*1e9:.3f} nF/cm^2; phi_B {phiB:.4f} V")
print(f"Initial width {W0*1e4:.4f} um; final width {WF*1e4:.4f} um")
print("Plot points: t (s), C (nF/cm^2), CF/C-1, ordinate (1/s)")
for i in (200, 600, 1000, 1400, 1800):
    print(f"  {time[i]:8.2f} {C[i]*1e9:8.3f} {CF/C[i]-1:8.4f} {ordinate[i]:8.4f}")
print(f"Fitted slope {slope:.4f} 1/s; intercept {cut:.4f} 1/s")
print(f"Extracted lifetime {tau_fit*1e6:.3f} us = {tau_fit:.4e} s")
print(f"Extracted S {S_fit:.4f} cm/s = {S_fit/100:.4e} m/s")
print(f"Time to W = 1.02 WF: integrated {t_end:.2f} s, formula {t_formula:.2f} s")
print(f"CF read 1% high: lifetime {tau_bad*1e6:.3f} us, S {S_bad:.4f} cm/s")
print("Fuller model, fit over 25-75% of the abscissa range:")
print(f"  apparent lifetime {tau_full*1e6:.2f} us; apparent S {S_full:.3f} cm/s")
print(f"  lifetime with width error only {tau_width*1e6:.2f} us")
print(f"  apparent S when true S is zero {S_false:.3f} cm/s")
print(f"  final width from its capacitance {WF_full*1e4:.4f} um")
print(f"  half-mesh shift: lifetime {(tau_coarse-tau_full)*1e6:.4f} us,"
      f" S {S_coarse-S_full:.4f} cm/s")
print(f"Sharp-edge generation width, worst error {worst_edge*100:.2f} %")
print(f"Interface generation screened to 1%, defect filling ignored, after {t_screen*1e6:.1f} us")
print(f"Diffusion: D {D:.0f} cm^2/s, L {L*1e4:.0f} um, added S {S_diff:.5f} cm/s")
print(f"Side wall: gate {diameter*10:.1f} mm, S_side {S_side:.0f} cm/s,"
      f" added to 1/tau {side_share*100:.2f} %")
print(f"Generation current at start {J_start*1e9:.3f} nA/cm^2")
print(f"S lost per 1 nA/cm^2 of gate leakage, with the leakage-free CF: {1e-9/(q*ni):.3f} cm/s")
print(f"Final dielectric drop {Vox:.3f} V; fields SiO2 {F_il*10:.2f},"
      f" HfO2 {F_hk*10:.3f} MV/cm")
print(f"WKB tunnelling current, lowest level only, thermally excited electrons left out: {J_tunnel:.1e} A/cm^2")
print(f"Peak silicon field {Fmax/1e6:.4f} MV/cm; ionization integral {ionization:.1e}")
print(f"Hurkx mean added emission: start {gain_start*100:.0f} %, end {gain_end*100:.0f} %")
print(f"Quantum layer depth {z_nm:.2f} nm; share of EOT {thickness_share*100:.1f} %")
print(f"Boltzmann surface density / 2.8e19 cm^-3 at end {ns_end/2.8e19:.2f}")
print(f"Change of ni per kelvin {ni_slope*100:.1f} %")
print("OK")
```

Output:

```
Temperature 300 K; kT/q 25.852 mV
Doping 2.0e+15 cm^-3; intrinsic density 1.0e+10 cm^-3
HfO2 30 nm (k=20), SiO2 1 nm (k=3.9); EOT 6.85 nm
Gate voltage above flat band 3.0 V
Input lifetime 20.0 us; input S 1.00 cm/s
Cox 504.11 nF/cm^2; CF 15.712 nF/cm^2
C at t=0 7.437 nF/cm^2; phi_B 0.3156 V
Initial width 1.3724 um; final width 0.6388 um
Plot points: t (s), C (nF/cm^2), CF/C-1, ordinate (1/s)
     27.25    7.965   0.9727  20.4703
     81.75    9.193   0.7092  16.2428
    136.26   10.680   0.4712  12.4248
    190.76   12.433   0.2637   9.0966
    245.26   14.396   0.0914   6.3323
Fitted slope 16.0425 1/s; intercept 4.8662 1/s
Extracted lifetime 20.000 us = 2.0000e-05 s
Extracted S 1.0000 cm/s = 1.0000e-02 m/s
Time to W = 1.02 WF: integrated 272.51 s, formula 272.51 s
CF read 1% high: lifetime 20.000 us, S 0.9674 cm/s
Fuller model, fit over 25-75% of the abscissa range:
  apparent lifetime 15.64 us; apparent S 1.267 cm/s
  lifetime with width error only 17.66 us
  apparent S when true S is zero 0.236 cm/s
  final width from its capacitance 0.6594 um
  half-mesh shift: lifetime -0.0189 us, S -0.0027 cm/s
Sharp-edge generation width, worst error 0.56 %
Interface generation screened to 1%, defect filling ignored, after 26.4 us
Diffusion: D 30 cm^2/s, L 245 um, added S 0.00612 cm/s
Side wall: gate 0.5 mm, S_side 10 cm/s, added to 1/tau 1.60 %
Generation current at start 7.479 nA/cm^2
S lost per 1 nA/cm^2 of gate leakage, with the leakage-free CF: 0.624 cm/s
Final dielectric drop 2.083 V; fields SiO2 3.04, HfO2 0.593 MV/cm
WKB tunnelling current, lowest level only, thermally excited electrons left out: 2.0e-20 A/cm^2
Peak silicon field 0.0424 MV/cm; ionization integral 7.9e-13
Hurkx mean added emission: start 31 %, end 17 %
Quantum layer depth 1.45 nm; share of EOT 7.1 %
Boltzmann surface density / 2.8e19 cm^-3 at end 4.59
Change of ni per kelvin 8.3 %
OK
```
